# Solvent shift of a vertical absorption: the Ooshika–McRae–Liptay formula

## Premises and conventions

SI units are used. The solvent shift is $\Delta\tilde\nu=\tilde\nu-\tilde\nu_{\rm vac}$, the wavenumber of the vertical absorption in solution minus that in vacuum. A negative value is a red shift.

1. **Solute.** A neutral molecule has a ground state $g$ and an excited state $e$. Their vacuum energies at one fixed nuclear geometry are $E_g$ and $E_e$, so that $hc\tilde\nu_{\rm vac}=E_e-E_g$. The molecule acts on its surroundings as a point dipole $\mathbf m$ at the centre of an empty spherical cavity, whose radius $a$ is the same in both states.
2. **Solute polarisability.** In state $i$ the molecule has a permanent dipole $\boldsymbol\mu_i$ and an isotropic, constant polarisability $\alpha_i$. Its internal energy is $E_i+|\mathbf m-\boldsymbol\mu_i|^2/(2\alpha_i)$. A *rigid* solute is the limit $\alpha_i\to0$, in which $\mathbf m=\boldsymbol\mu_i$.
3. **Solvent.** The space outside the cavity is filled by a linear, isotropic, local dielectric with static relative permittivity $\varepsilon$ and refractive index $n$, where $\varepsilon\ge n^2\ge1$. It contains no free ions and forms no hydrogen bond or other specific bond with the solute. In a field $\boldsymbol{\mathcal E}$ its displacement is $\mathbf D=\varepsilon_0n^2\boldsymbol{\mathcal E}+\mathbf P_s$. The first term includes the fast, electronic polarisation. The slow, nuclear polarisation $\mathbf P_s$ has the equilibrium value $\varepsilon_0(\varepsilon-n^2)\boldsymbol{\mathcal E}$.
4. **Vertical transition.** Before absorption the solvent is in equilibrium with the ground state. During absorption $\mathbf P_s$ is frozen (Franck–Condon principle), while the fast polarisation and the induced dipole of the solute adjust to the new state. These fast degrees of freedom carry no entropy, so the photon energy equals the difference of the free energies of the two states at the same $\mathbf P_s$.

The abbreviations are

$$
f(x)=\frac{x-1}{2x+1},\qquad K=\frac{1}{4\pi\varepsilon_0a^3},\qquad F(x)=2f(x)K,
$$

$$
F_0=F(\varepsilon),\qquad F_\infty=F(n^2),\qquad F_s=F_0-F_\infty,\qquad \Delta\boldsymbol\mu=\boldsymbol\mu_e-\boldsymbol\mu_g .
$$

The polarisabilities are required to satisfy $\alpha_iF_0<1$.

## Statement

**Rigid solute.** Under premises 1–4 the electrostatic shift is

$$
hc\,\Delta\tilde\nu=-\frac{1}{4\pi\varepsilon_0a^3}\Big\{2\big[f(\varepsilon)-f(n^2)\big]\,\boldsymbol\mu_g\cdot(\boldsymbol\mu_e-\boldsymbol\mu_g)+(\mu_e^2-\mu_g^2)\,f(n^2)\Big\}. \tag{1}
$$

The first term in the braces is called the slow term and the second the fast term.

**Polarisable solute.** If both states have the same polarisability $\alpha$, each reaction-field factor $F$ is replaced by $\Phi=F/(1-\alpha F)$:

$$
hc\,\Delta\tilde\nu=-(\Phi_0-\Phi_\infty)\,\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu-\tfrac12\Phi_\infty(\mu_e^2-\mu_g^2), \tag{2}
$$

with $\Phi_0=F_0/(1-\alpha F_0)$ and $\Phi_\infty=F_\infty/(1-\alpha F_\infty)$. Unequal polarisabilities are covered by Eq. (13) below.

**Polarisability volume $a^3/2$.** If the common polarisability volume $\alpha/(4\pi\varepsilon_0)$ equals $a^3/2$, then

$$
hc\,\Delta\tilde\nu=-\frac{1}{4\pi\varepsilon_0a^3}\Big\{2\big[L(\varepsilon)-L(n^2)\big]\,\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu+(\mu_e^2-\mu_g^2)\,L(n^2)\Big\},\qquad L(x)=\frac{x-1}{x+2}. \tag{3}
$$

**Dispersion.** Let the solute instead be a quantum system with states $k$, energies $E_k$ and dipole matrix elements $\boldsymbol\mu_{ki}$. Let the fast reaction field be an isotropic quantum oscillator of angular frequency $\Omega$, unexcited before and after absorption. Suppose that $g$ and $e$ are nondegenerate and that no denominator below vanishes. To first order in $K$, the shift is then Eq. (1) plus

$$
hc\,\Delta\tilde\nu_{\rm disp}=-Kf(n^2)\,(S_e-S_g),\qquad S_i=\sum_{k\ne i}|\boldsymbol\mu_{ki}|^2\,\frac{\hbar\Omega}{\hbar\Omega+E_k-E_i}. \tag{4}
$$

## Proof

### Step 1. The reaction field of a dipole in a cavity

Place a dipole $\mathbf m$ along the polar axis, with a dielectric of relative permittivity $x$ outside the cavity. Away from the dipole, the potential obeys Laplace's equation in each region. It must reduce to the dipole potential as $r\to0$ and vanish at infinity. The source has the angular dependence $\cos\theta$, and a spherical boundary does not mix Legendre polynomials. Hence

$$
\phi_{\rm in}=\frac{m\cos\theta}{4\pi\varepsilon_0r^2}-Rr\cos\theta,\qquad \phi_{\rm out}=\frac{m_{\rm out}\cos\theta}{4\pi\varepsilon_0r^2}.
$$

The term in $R$ describes a uniform field $\mathbf R$ along $\mathbf m$. This is the reaction field, produced inside the cavity by the polarised dielectric.

At $r=a$ the potential and the normal component of $\mathbf D$ are continuous. These two conditions read

$$
Km-R=Km_{\rm out},\qquad Km+\tfrac12R=xKm_{\rm out}.
$$

Inserting the first in the second gives $Km+\tfrac12R=x(Km-R)$, or $(2x+1)R=2(x-1)Km$. Therefore

$$
\mathbf R=F(x)\,\mathbf m,\qquad m_{\rm out}=\frac{3m}{2x+1}. \tag{5}
$$

### Step 2. The reaction field at frozen slow polarisation

For a prescribed $\mathbf P_s$, premise 3 defines a linear electrostatic problem in a medium of permittivity $n^2$. It has two sources: the solute dipole and the bound charge of $\mathbf P_s$. By superposition and Eq. (5), the reaction field at the centre is

$$
\mathbf R=F_\infty\mathbf m+\mathbf R_s . \tag{6}
$$

Here $\mathbf R_s$ is the field that $\mathbf P_s$ produces there when $\mathbf m=0$, including its screening by the fast polarisation. It does not depend on $\mathbf m$, so it stays constant while $\mathbf P_s$ is frozen.

Now let $\mathbf P_s$ be the polarisation in equilibrium with some dipole $\mathbf m_0$. When $\mathbf m=\mathbf m_0$, the displacement is $\varepsilon_0\varepsilon\boldsymbol{\mathcal E}$, and Eq. (5) gives $\mathbf R=F_0\mathbf m_0$. Comparison with Eq. (6) yields

$$
\mathbf R_s=F_s\mathbf m_0,\qquad F_s=\frac{6(\varepsilon-n^2)K}{(2\varepsilon+1)(2n^2+1)}. \tag{7}
$$

The bound charge leads to the same result directly. In the solvent $\mathbf P_s$ is proportional to a dipole field and has no divergence, so its charge lies on the cavity wall. The surface density is minus the radial component of $\mathbf P_s$:

$$
\sigma=-2\varepsilon_0(\varepsilon-n^2)K\,\frac{3m_0}{2\varepsilon+1}\cos\theta .
$$

Such a layer has the potential $-R_sr\cos\theta$ inside and $-R_sa^3\cos\theta/r^2$ outside. Gauss's law across the wall, with permittivity $n^2$ outside, requires $\sigma=-\varepsilon_0(2n^2+1)R_s\cos\theta$. Equating the two expressions for $\sigma$ returns Eq. (7).

### Step 3. The free energy of the nonequilibrium solvent

Represent the dipole by charges $\pm q$ with separation $\mathbf l$. Changing the separation in the field $\mathbf R$ takes the work $-q\mathbf R\cdot d\mathbf l=-\mathbf R\cdot d\mathbf m$. The work against the dipole's own vacuum field belongs to the internal energy of the solute. The solvation free energy $W$ is thus the reversible isothermal work $-\int\mathbf R\cdot d\mathbf m$, which can be evaluated in two stages.

First raise the dipole from zero to $\mathbf m_0$ along $\mathbf m=t\,\mathbf m_0$, keeping the whole solvent in equilibrium:

$$
W_{\rm eq}=-F_0m_0^2\int_0^1 t\,dt=-\tfrac12F_0m_0^2 . \tag{8}
$$

Then freeze $\mathbf P_s$ and change the dipole from $\mathbf m_0$ to $\mathbf m$. The field (6) is the gradient of $\tfrac12F_\infty m^2+\mathbf m\cdot\mathbf R_s$ with respect to $\mathbf m$, so this work is independent of the path:

$$
W=-\tfrac12F_0m_0^2-\tfrac12F_\infty(m^2-m_0^2)-\mathbf R_s\cdot(\mathbf m-\mathbf m_0).
$$

By Eq. (7), $\mathbf R_s\cdot\mathbf m_0=F_sm_0^2$. The terms that do not contain $\mathbf m$ therefore add up to $(-\tfrac12F_0+\tfrac12F_\infty+F_s)m_0^2=\tfrac12F_sm_0^2$, and

$$
W=-\tfrac12F_\infty m^2-\mathbf m\cdot\mathbf R_s+C,\qquad C=\tfrac12F_sm_0^2 . \tag{9}
$$

The fast field enters with a factor $\tfrac12$ because it grows with the dipole. The frozen field enters without that factor because it is constant along the path. The term $C$, equal to $\tfrac12R_s^2/F_s$ when $F_s>0$, is fixed by $\mathbf P_s$ and cancels from a vertical energy difference.

### Step 4. The rigid solute

By premise 4, $\mathbf m_0=\boldsymbol\mu_g$, so $\mathbf R_s=F_s\boldsymbol\mu_g$. Absorption changes $\mathbf m$ from $\boldsymbol\mu_g$ to $\boldsymbol\mu_e$ at this value of $\mathbf R_s$. The photon energy is $E_e-E_g+W(\boldsymbol\mu_e)-W(\boldsymbol\mu_g)$. Subtracting the vacuum value and using Eq. (9) gives

$$
hc\,\Delta\tilde\nu=-F_s\,\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu-\tfrac12F_\infty(\mu_e^2-\mu_g^2).
$$

With $F_s=2[f(\varepsilon)-f(n^2)]K$ and $F_\infty=2f(n^2)K$, this is Eq. (1).

### Step 5. The polarisable solute

Adding the internal energy of the solute to Eq. (9) gives the free energy of state $i$:

$$
G_i=E_i+C+\frac{|\mathbf m-\boldsymbol\mu_i|^2}{2\alpha_i}-\tfrac12F_\infty m^2-\mathbf m\cdot\mathbf R_s .
$$

The induced dipole is fast, so $\mathbf m$ minimises $G_i$ at fixed $\mathbf R_s$. Define $d_i=1-\alpha_iF_\infty$, which is positive because $F_\infty\le F_0$ and $\alpha_iF_0<1$. Collecting powers of $\mathbf m$,

$$
G_i=E_i+C+\frac{\mu_i^2+d_im^2-2(\boldsymbol\mu_i+\alpha_i\mathbf R_s)\cdot\mathbf m}{2\alpha_i}.
$$

Since $d_i>0$, this quadratic has a minimum, located at

$$
\mathbf m_i=\frac{\boldsymbol\mu_i+\alpha_i\mathbf R_s}{d_i}. \tag{10}
$$

There the numerator equals $\mu_i^2-|\boldsymbol\mu_i+\alpha_i\mathbf R_s|^2/d_i$. Expanding the square and using $d_i-1=-\alpha_iF_\infty$ gives

$$
G_i=E_i+C-\frac{F_\infty\mu_i^2+2(\boldsymbol\mu_i\cdot\mathbf R_s)+\alpha_iR_s^2}{2d_i}. \tag{11}
$$

The frozen field is set by the ground state. In equilibrium $\mathbf m_0=\mathbf m_g$, and Eqs. (7) and (10) combine to $d_g\mathbf m_0=\boldsymbol\mu_g+\alpha_gF_s\mathbf m_0$. Because $d_g-\alpha_gF_s=1-\alpha_gF_0$,

$$
\mathbf m_0=\frac{\boldsymbol\mu_g}{1-\alpha_gF_0},\qquad \mathbf R_s=\frac{F_s\,\boldsymbol\mu_g}{1-\alpha_gF_0}. \tag{12}
$$

Now form $G_e-G_g$ from Eq. (11) and subtract $E_e-E_g$. The coefficient of $R_s^2$ simplifies through $\alpha_ed_g-\alpha_gd_e=\alpha_e-\alpha_g$, and the shift is

$$
hc\,\Delta\tilde\nu=-\frac{F_\infty}{2}\left(\frac{\mu_e^2}{d_e}-\frac{\mu_g^2}{d_g}\right)-\left(\frac{\boldsymbol\mu_e}{d_e}-\frac{\boldsymbol\mu_g}{d_g}\right)\cdot\mathbf R_s-\frac{\alpha_e-\alpha_g}{2d_ed_g}\,R_s^2 , \tag{13}
$$

with $\mathbf R_s$ from Eq. (12).

For $\alpha_e=\alpha_g=\alpha$ the last term vanishes and the first becomes $-\tfrac12\Phi_\infty(\mu_e^2-\mu_g^2)$. The middle term is $-\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu$ multiplied by

$$
\frac{F_0-F_\infty}{(1-\alpha F_0)(1-\alpha F_\infty)}=\frac{F_0}{1-\alpha F_0}-\frac{F_\infty}{1-\alpha F_\infty}=\Phi_0-\Phi_\infty . \tag{14}
$$

This proves Eq. (2). The replacement $F\to F/(1-\alpha F)$ acts on $F_0$ and $F_\infty$ separately, before their difference is taken.

### Step 6. Polarisability volume of half the cubed radius

A polarisability volume $\tfrac12a^3$ means $\alpha K=\tfrac12$, so that $\alpha F(x)=f(x)$. The condition $\alpha F_0<1$ is met, since $f(x)<\tfrac12$ for $x\ge1$. With $1-f(x)=(x+2)/(2x+1)$,

$$
\tfrac12\Phi=\frac{f(x)K}{1-f(x)}=\frac{(x-1)K}{x+2}=L(x)K.
$$

Substitution in Eq. (2) gives Eq. (3).

### Step 7. The dispersion term

Give the fast reaction field $\mathbf R_f$ the potential energy $\tfrac12R_f^2/F_\infty$ and the coupling $-\hat{\mathbf m}\cdot\mathbf R_f$ to the dipole operator of the solute. For a fixed dipole the minimum lies at $\mathbf R_f=F_\infty\mathbf m$, as Eq. (6) requires. Each Cartesian component is then an oscillator of force constant $1/F_\infty$. Its matrix element between the lowest two levels satisfies $|\langle1|R_{f,x}|0\rangle|^2=F_\infty\hbar\Omega/2$.

The mean of $\mathbf R_f$ in the oscillator ground state is zero, so the coupling has no effect in first-order perturbation theory. In second order it connects solute state $i$, with no quantum, to solute state $k$ with one quantum in any of the three components. The energy denominator is $\hbar\Omega+E_k-E_i$, and the sum over components gives

$$
\delta E_i=-\frac{F_\infty}{2}\sum_k|\boldsymbol\mu_{ki}|^2\,\frac{\hbar\Omega}{\hbar\Omega+E_k-E_i}.
$$

The term $k=i$ is $-\tfrac12F_\infty\mu_i^2$, and its difference between $e$ and $g$ is the fast term of Eq. (1). The frozen field, $F_s\boldsymbol\mu_g$ to first order in $K$, adds $-\boldsymbol\mu_i\cdot\mathbf R_s$ and so supplies the slow term. The remaining terms sum to $-\tfrac12F_\infty S_i=-Kf(n^2)S_i$, whose difference is Eq. (4). The polarisability corrections in $\Phi=F+\alpha F^2+\dots$ begin at second order in $K$ and therefore do not duplicate this contribution.

For a solute with two levels separated by $E_{eg}=E_e-E_g$, each sum has one term, and

$$
hc\,\Delta\tilde\nu_{\rm disp}=-F_\infty|\boldsymbol\mu_{eg}|^2\,\frac{\hbar\Omega\,E_{eg}}{(\hbar\Omega)^2-E_{eg}^2}.
$$

This is a red shift when $\hbar\Omega>E_{eg}$.

## Consequences

The following results hold for equal polarisabilities and include the rigid solute as the case $\alpha=0$.

**Direction of the shift.** At fixed $n$, Eq. (2) is linear in $\Phi_0$ with slope $-\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu$. The factor $\Phi_0$ rises with $\varepsilon$, because $f'(x)=3/(2x+1)^2$ and $d\Phi/dF=(1-\alpha F)^{-2}$ are both positive. Let $\gamma$ be the angle between the two permanent dipoles, so that $\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu=\mu_g(\mu_e\cos\gamma-\mu_g)$. For $\mu_g>0$, raising $\varepsilon$ moves the absorption to the red if $\mu_e\cos\gamma>\mu_g$ and to the blue if $\mu_e\cos\gamma<\mu_g$. For $\mu_g=0$ the shift is independent of $\varepsilon$.

**Solvation and reorganisation.** In full equilibrium Eq. (8) replaces Eq. (9). Repeating the minimisation of Step 5, with $F_0$ in place of $F_\infty$ and without $\mathbf R_s$ and $C$, gives the solvation free energy $-\tfrac12\Phi_0\mu_i^2$ of state $i$. The identity $\boldsymbol\mu_g\cdot\Delta\boldsymbol\mu=\tfrac12(\mu_e^2-\mu_g^2-|\Delta\boldsymbol\mu|^2)$ turns Eq. (2) into

$$
hc\,\Delta\tilde\nu=-\tfrac12\Phi_0(\mu_e^2-\mu_g^2)+\lambda_s,\qquad \lambda_s=\tfrac12(\Phi_0-\Phi_\infty)\,|\Delta\boldsymbol\mu|^2\ge0 . \tag{15}
$$

The shift is the difference of the equilibrium solvation free energies plus the reorganisation energy $\lambda_s$, which is released when $\mathbf P_s$ relaxes around the excited state.

**Stokes shift.** For emission from that relaxed state, Eq. (12) holds with $\boldsymbol\mu_e$ in place of $\boldsymbol\mu_g$. The slow term of Eq. (2) then contains $\boldsymbol\mu_e\cdot\Delta\boldsymbol\mu$, while the fast term is unchanged. The absorbed photon therefore exceeds the emitted one in energy by $(\Phi_0-\Phi_\infty)|\Delta\boldsymbol\mu|^2=2\lambda_s$.

## Numerical illustration: a model dye in aprotic solvents

The solute is a model dye, and four model dielectrics stand in for aprotic solvents. All parameters are assumed, so the results belong to the model and not to a real dye.

The dye has assumed parallel dipoles $\mu_g$ = 6 D and $\mu_e$ = 14 D, where D denotes the debye. Its assumed cavity radius is 0.5 nm and its assumed vacuum wavenumber is 27000 cm⁻¹. The solvents share an assumed refractive index of 1.4 and have the assumed permittivities 2, 5, 10 and 40.

Equation (1) takes the form

$$
\Delta\tilde\nu=-A\,[f(\varepsilon)-f(n^2)]-B\,f(n^2),\qquad A=\frac{2(\mu_e-\mu_g)\mu_gK}{hc},\qquad B=\frac{K(\mu_e^2-\mu_g^2)}{hc},
$$

and Eq. (3) is the same with $L$ in place of $f$. The coefficients are $A$ = 3866 cm⁻¹ and $B$ = 6444 cm⁻¹. With $f(n^2)$ = 0.1951 and $L(n^2)$ = 0.2424, the fast term contributes -1257 cm⁻¹ for the rigid dye and -1562 cm⁻¹ for the polarisable dye in each solvent. With $\Delta f=f(\varepsilon)-f(n^2)$ and $\Delta L=L(\varepsilon)-L(n^2)$, the total electrostatic shifts are as follows.

| $\varepsilon$ (assumed) | $\Delta f$ | $\Delta\tilde\nu$, rigid (cm⁻¹) | $\Delta L$ | $\Delta\tilde\nu$, polarisable (cm⁻¹) |
|---|---|---|---|---|
| 2 | 0.0049 | -1276 | 0.0076 | -1591 |
| 5 | 0.1685 | -1909 | 0.3290 | -2834 |
| 10 | 0.2334 | -2160 | 0.5076 | -3524 |
| 40 | 0.2864 | -2364 | 0.6861 | -4215 |

Every shift is to the red and grows in magnitude with $\varepsilon$. Equation (4) does not contain $\varepsilon$. With a common $\Omega$ it would add the same amount to each row and leave the differences between rows unchanged.

In the solvent with $\varepsilon$ = 40, the slow term contributes -1107 cm⁻¹ for the rigid dye and -2653 cm⁻¹ for the polarisable dye. By Eq. (14), their ratio is $1/\{[1-f(\varepsilon)][1-f(n^2)]\}$ = 2.40, whereas the fast term is multiplied by $1/[1-f(n^2)]$ = 1.24. The fast term is the larger in magnitude for the rigid dye, and the slow term is the larger for the polarisable dye.

For the polarisable dye in this solvent, Eq. (15) splits the shift into an equilibrium solvation difference of -5983 cm⁻¹ and a reorganisation term $\lambda_s/hc$ = 1769 cm⁻¹. The solvent Stokes shift is 3537 cm⁻¹. The electrostatic shift moves the vertical absorption from 370 nm in vacuum to 406 nm for the rigid dye and to 439 nm for the polarisable dye.